**Recovering a gap and edge mass from evanescent decay**

The program tests the relation $\hbar^2\kappa^2/(2m)=\varepsilon(1-\varepsilon/E_g)$ and its inversion from two data points. Here $\kappa$ is the amplitude decay constant, $\varepsilon$ the depth below the conduction edge, $E_g$ the gap and $m$ the common magnitude of the edge masses. For the given data it finds $E_g=1.0000$ eV and $m=0.1000\,m_0$, with $m_0$ the free-electron mass. It asserts that a real-space two-component chain with these parameters reproduces both decay constants, and that the inversion recovers the parameters of a second, different chain. Further assertions cover the edge mass from band curvature, equal decay at mirrored depths and the maximum of $\kappa$ at midgap. The output also shows the bias caused by unequal masses, parallel momentum, a contact field and a crude image-force shift, each added separately. For these sample cases the inferred gap lies between 0.94 and 1.22 eV, which is not a bound on the error. The upper value comes from shifting both band edges down together. An image force raises the valence edge instead, and with an equal shift of that edge the inferred gap is about 1.12 eV.

## Verification by program

```python
# Result under test: for a symmetric two-band semiconductor,
#   hbar^2 kappa^2 / (2 m) = depth * (1 - depth / gap),
# two amplitude decay constants kappa determine the gap and edge mass m.
# depth: energy below the conduction edge (eV); kappa: amplitude decay (1/nm)
# mass: edge mass in free-electron masses; y = kappa^2 / depth.
# The decay is measured independently on a real-space two-component chain.
import itertools
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import solve_banded
from scipy.optimize import brentq

# hbar^2 / (2 free-electron mass), in eV nm^2
KIN = const.hbar**2 / (2 * const.m_e * const.e) * 1e18


def invert(depths, kappas):
    """Gap (eV) and edge mass from two depths and two decay constants."""
    d1, d2 = depths
    y1, y2 = kappas[0]**2 / d1, kappas[1]**2 / d2
    numerator = y1 * d2 - y2 * d1
    return numerator / (y1 - y2), KIN * numerator / (d2 - d1)


def kappa_formula(depth, gap, mass):
    return np.sqrt(mass * depth * (1 - depth / gap) / KIN)


def chain_decay(depth, gap, mass, field=0.0, window=3.0):
    """Decay of the response to an end source; field in V/nm.

    The two components live on interleaved sites. The edge falls with x
    over the first 6 nm when a field is present, then stays flat.
    The geometric mean of the components is used for the decay.
    """
    step, cells = 0.02, 2500
    hbar_v = np.sqrt(KIN * gap / mass)
    position = 0.5 * step * np.arange(2 * cells)
    potential = -field * np.minimum(position, 6.0)
    onsite = np.tile([gap / 2, -gap / 2], cells) + potential
    hop = hbar_v / step * np.tile([1.0, -1.0], cells)[:-1]
    bands = np.zeros((3, 2 * cells))
    bands[0, 1:] = -hop
    bands[1] = gap / 2 - depth - onsite
    bands[2, :-1] = -hop
    source = np.zeros(2 * cells)
    source[0] = 1.0
    wave = solve_banded((1, 1), bands, source)
    size = np.sqrt(np.abs(wave[0::2] * wave[1::2]))
    last = int(round(window / step))
    return np.log(size[0] / size[last]) / (last * step)


def bloch(kx, ky, gap, mass, free_term=False):
    """Two-band matrix; free_term adds the free-electron kinetic energy."""
    coupling = gap * (1 / mass - (1 if free_term else 0))
    hbar_v = np.sqrt(KIN * coupling)
    diagonal = KIN * (kx**2 + ky**2) if free_term else 0.0
    return np.array([[gap / 2 + diagonal, hbar_v * (kx - 1j * ky)],
                     [hbar_v * (kx + 1j * ky), -gap / 2 + diagonal]],
                    dtype=complex)


def determinant_decay(depth, gap, mass, ky=0.0, free_term=False):
    """Decay constant from the zero of det(H(i kappa) - E)."""
    energy = gap / 2 - depth

    def secular(kappa):
        matrix = bloch(1j * kappa, ky, gap, mass, free_term)
        return np.linalg.det(matrix - energy * np.eye(2)).real
    return brentq(secular, 0.0, 3.0, xtol=1e-13)


def edge_mass(gap, mass, band, free_term=False):
    """Magnitude of the edge mass from the curvature of a computed band."""
    k = 0.01
    at_k = np.linalg.eigvalsh(bloch(k, 0, gap, mass, free_term))[band]
    at_0 = np.linalg.eigvalsh(bloch(0, 0, gap, mass, free_term))[band]
    return KIN * k**2 / abs(at_k - at_0)


# Given data and recovered parameters
depths = np.array([0.2, 0.5])
kappas = np.array([0.648, 0.810])
y = kappas**2 / depths
gap, mass = invert(depths, kappas)
assert y[0] > y[1] > 0 and gap > depths[1]

# The real-space chain with the recovered parameters returns the data
chain = np.array([chain_decay(d, gap, mass) for d in depths])
assert np.allclose(chain, kappas, rtol=1e-4)

# Inversion of chain decays for a different semiconductor
test_gap, test_mass, test_depths = 0.7, 0.05, (0.1, 0.6)
test_kappas = [chain_decay(d, test_gap, test_mass) for d in test_depths]
found = invert(test_depths, test_kappas)
assert np.allclose(found, (test_gap, test_mass), rtol=1e-3)

# Edge mass from band curvature; equal decay at mirrored depths
curvature_mass = edge_mass(gap, mass, 1)
assert abs(curvature_mass / mass - 1) < 1e-3
mirror = chain_decay(gap - depths[0], gap, mass)
assert abs(mirror / kappas[0] - 1) < 1e-4

# Largest decay constant, searched on the chain, lies at midgap
scan = np.linspace(0.1, 0.9, 17) * gap
scan_kappa = np.array([chain_decay(d, gap, mass) for d in scan])
peak_depth = scan[np.argmax(scan_kappa)]
peak_kappa = np.sqrt(mass * gap / (4 * KIN))
assert abs(peak_depth - gap / 2) < 1e-6
assert abs(scan_kappa.max() / peak_kappa - 1) < 1e-4

# Consequences of wrong readings of the data
parabolic_mass = KIN * y
density_gap, density_mass = invert(depths, 2 * kappas)
assert np.isclose(density_gap, gap) and np.isclose(density_mass, 4 * mass)

# Rounding of the data and one-percent errors
corners = np.array([invert(depths, kappas + 0.0005 * np.array(signs))
                    for signs in itertools.product((-1, 1), repeat=2)])
error_1 = invert(depths, kappas * np.array([1.01, 1.0]))
error_2 = invert(depths, kappas * np.array([1.0, 1.01]))

# Neglected effect: free-electron kinetic term, unequal edge masses
free_kappas = np.array([determinant_decay(d, gap, mass, free_term=True)
                        for d in depths])
free_fit = invert(depths, free_kappas)
conduction_mass = edge_mass(gap, mass, 1, True)
valence_mass = edge_mass(gap, mass, 0, True)
assert abs(conduction_mass / mass - 1) < 1e-3

# Neglected effect: momentum parallel to the contact, thermal value as a sample
temperature = 300.0
thermal = const.k * temperature / const.e
k_parallel = np.sqrt(mass * thermal / KIN)
parallel_kappas = np.array([determinant_decay(d, gap, mass, ky=k_parallel)
                            for d in depths])
assert np.allclose(parallel_kappas**2, kappas**2 + k_parallel**2, rtol=1e-8)
parallel_fit = invert(depths, parallel_kappas)

# Neglected effect: contact field, compared with the mean local decay
field_mv_cm = 0.1
field = field_mv_cm * 1e8 * 1e-9
window = 3.0
field_kappas = np.array([chain_decay(d, gap, mass, field, window)
                         for d in depths])
local_mean = np.array([quad(lambda x: kappa_formula(d - field * x, gap, mass),
                            0, window)[0] / window for d in depths])
assert np.allclose(field_kappas, local_mean, rtol=2e-3)
field_fit = invert(depths, field_kappas)

# Neglected effect: image-force lowering, taken as a uniform shift
permittivity, distance = 12.0, 1.0
image_shift = const.e / (16 * np.pi * const.epsilon_0 * permittivity
                         * distance * 1e-9)
image_kappas = np.array([chain_decay(d - image_shift, gap, mass)
                         for d in depths])
image_fit = invert(depths, image_kappas)


def show(label, value, unit="", digits=4):
    numbers = " ".join(f"{v:.{digits}f}" for v in np.atleast_1d(value))
    print(f"{label}: {numbers} {unit}".rstrip())


show("depths below conduction edge", depths, "eV", 1)
show("given amplitude decay constants", kappas, "1/nm", 3)
show("hbar^2/(2 m0)", KIN, "eV nm^2", 6)
show("squared decay constants", kappas**2, "1/nm^2", 6)
show("y = kappa^2/depth", y, "1/(eV nm^2)", 5)
show("y1*depth2 - y2*depth1", y[0]*depths[1] - y[1]*depths[0], "1/nm^2", 5)
show("y1 - y2", y[0] - y[1], "1/(eV nm^2)", 5)
show("recovered gap", gap, "eV")
show("recovered edge mass", mass, "m0")
show("chain decay constants", chain, "1/nm", 5)
show("edge mass from band curvature", curvature_mass, "m0", 5)
show("separate test, input gap and mass", (test_gap, test_mass), "eV, m0")
show("separate test, depths", test_depths, "eV", 1)
show("separate test, recovered gap and mass", found, "eV, m0")
show("mirrored depth", gap - depths[0], "eV")
show("chain decay at mirrored depth", mirror, "1/nm", 5)
show("depth of largest decay in scan", peak_depth, "eV")
show("largest decay constant, formula", peak_kappa, "1/nm", 5)
show("amplitude tail lengths 1/kappa", 1 / kappas, "nm", 3)
show("density tail lengths 1/(2 kappa)", 1 / (2 * kappas), "nm", 3)
show("apparent one-band masses", parabolic_mass, "m0")
show("gap and mass if density read as amplitude",
     (density_gap, density_mass), "eV, m0")
show("gap range from data rounding",
     (corners[:, 0].min(), corners[:, 0].max()), "eV")
show("mass range from data rounding",
     (corners[:, 1].min(), corners[:, 1].max()), "m0", 5)
show("gap and mass, kappa1 raised 1%", error_1, "eV, m0")
show("gap and mass, kappa2 raised 1%", error_2, "eV, m0")
show("free term: conduction and valence masses",
     (conduction_mass, valence_mass), "m0")
show("free term: decay constants", free_kappas, "1/nm")
show("free term: inferred gap and mass", free_fit, "eV, m0")
show("temperature", temperature, "K", 0)
show("thermal energy kT", thermal, "eV", 5)
show("thermal parallel wave number", k_parallel, "1/nm")
show("parallel momentum: decay constants", parallel_kappas, "1/nm")
show("parallel momentum: inferred gap and mass", parallel_fit, "eV, m0")
show("contact field", field_mv_cm, "MV/cm", 1)
show("distance for mean decay in field", window, "nm", 1)
show("edge drop over that distance", field * window, "eV", 3)
show("field: chain decay constants", field_kappas, "1/nm")
show("field: mean local decay constants", local_mean, "1/nm")
show("field: inferred gap and mass", field_fit, "eV, m0")
show("relative permittivity for image force", permittivity, "", 0)
show("distance for image force", distance, "nm", 1)
show("image-force edge lowering", image_shift, "eV")
show("image force: decay constants", image_kappas, "1/nm")
show("image force: inferred gap and mass", image_fit, "eV, m0")
print("no test failed")
```

Running it gives:

```
depths below conduction edge: 0.2 0.5 eV
given amplitude decay constants: 0.648 0.810 1/nm
hbar^2/(2 m0): 0.038100 eV nm^2
squared decay constants: 0.419904 0.656100 1/nm^2
y = kappa^2/depth: 2.09952 1.31220 1/(eV nm^2)
y1*depth2 - y2*depth1: 0.78732 1/nm^2
y1 - y2: 0.78732 1/(eV nm^2)
recovered gap: 1.0000 eV
recovered edge mass: 0.1000 m0
chain decay constants: 0.64800 0.80999 1/nm
edge mass from band curvature: 0.09999 m0
separate test, input gap and mass: 0.7000 0.0500 eV, m0
separate test, depths: 0.1 0.6 eV
separate test, recovered gap and mass: 0.7000 0.0500 eV, m0
mirrored depth: 0.8000 eV
chain decay at mirrored depth: 0.64800 1/nm
depth of largest decay in scan: 0.5000 eV
largest decay constant, formula: 0.81000 1/nm
amplitude tail lengths 1/kappa: 1.543 1.235 nm
density tail lengths 1/(2 kappa): 0.772 0.617 nm
apparent one-band masses: 0.0800 0.0500 m0
gap and mass if density read as amplitude: 1.0000 0.4000 eV, m0
gap range from data rounding: 0.9963 1.0037 eV
mass range from data rounding: 0.09974 0.10024 m0
gap and mass, kappa1 raised 1%: 0.9746 0.1027 eV, m0
gap and mass, kappa2 raised 1%: 1.0277 0.0993 eV, m0
free term: conduction and valence masses: 0.1000 0.1250 m0
free term: decay constants: 0.6608 0.8525 1/nm
free term: inferred gap and mass: 1.0976 0.1017 eV, m0
temperature: 300 K
thermal energy kT: 0.02585 eV
thermal parallel wave number: 0.2605 1/nm
parallel momentum: decay constants: 0.6984 0.8509 1/nm
parallel momentum: inferred gap and mass: 0.9384 0.1181 eV, m0
contact field: 0.1 MV/cm
distance for mean decay in field: 3.0 nm
edge drop over that distance: 0.030 eV
field: chain decay constants: 0.6290 0.8096 1/nm
field: mean local decay constants: 0.6288 0.8095 1/nm
field: inferred gap and mass: 1.0894 0.0923 eV, m0
relative permittivity for image force: 12
distance for image force: 1.0 nm
image-force edge lowering: 0.0300 eV
image force: decay constants: 0.6085 0.8085 1/nm
image force: inferred gap and mass: 1.2210 0.0844 eV, m0
no test failed
```
